# Force balance and boundary potential at a junction of two jellium metals: a program that tests the result

```python
"""
Force-balance sum rule for two joined jellium half-spaces.
Backgrounds n1 (left) and n2 (right) meet at one plane.  v is the electrostatic
potential energy of an electron: v1, v2 deep in the metals, v0 at the plane.
Under test:
    n1*(v0 - v1) + n2*(v2 - v0) = P1 - P2
    v0 - v1 = mu1 - (f1 - f2)/(n1 - n2)
    surface (n2 = 0): v0 - v1 = P1/n1      (Budd-Vannimenus)
f: bulk (free) energy density, mu = df/dn, P = n*mu - f, all without the
electrostatic energy, which vanishes in the neutral bulk.
The left sides come from self-consistent Kohn-Sham LDA layers, the right sides
from the uniform gas.  Hartree atomic units inside, eV, nm, GPa in the output.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit, spence, spherical_jn
from pyscf.dft import libxc

PI = np.pi
EV = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_J = const.physical_constants["Hartree energy"][0]
GPA = HARTREE_J / (NM * 1e-9) ** 3 / 1e9
KELVIN = HARTREE_J / const.k            # kelvin per hartree


def density_of(rs):
    return 3 / (4 * PI * rs ** 3)


def xc(n):
    """LDA exchange plus Perdew-Wang correlation: energy per electron, potential."""
    rs = (3 / (4 * PI * n)) ** (1 / 3)
    ex = -0.75 * (3 * n / PI) ** (1 / 3)
    A, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    root = np.sqrt(rs)
    q = 2 * A * (b1 * root + b2 * rs + b3 * rs * root + b4 * rs ** 2)
    dq = A * (b1 / root + 2 * b2 + 3 * b3 * root + 4 * b4 * rs)
    log = np.log1p(1 / q)
    ec = -2 * A * (1 + a1 * rs) * log
    dec = -2 * A * a1 * log + 2 * A * (1 + a1 * rs) * dq / (q * q + q)
    return ex + ec, 4 * ex / 3 + ec - rs * dec / 3


def bulk(n, T=0.0):
    """Uniform electron gas: free-energy density f, chemical potential mu, pressure P."""
    kF = (3 * PI ** 2 * n) ** (1 / 3)
    if T == 0:
        mu_s, p_s = kF ** 2 / 2, n * kF ** 2 / 5
    else:
        k = np.linspace(0, np.sqrt(kF ** 2 + 80 * T), 12001)
        weight = k * k * (k[1] - k[0]) / PI ** 2
        mu_s = brentq(lambda m: weight @ expit((m - k * k / 2) / T) - n,
                      kF ** 2 / 2 - 5 * T, kF ** 2 / 2 + 5 * T, xtol=1e-14)
        p_s = T * (weight @ np.logaddexp(0, (mu_s - k * k / 2) / T))
    exc, vxc = xc(n)
    return SimpleNamespace(n=n, f=n * mu_s - p_s + n * exc, mu=mu_s + vxc,
                           P=p_s + n * (vxc - exc))


def plane_potential(b1, b2):
    """v0 - v1 from bulk data alone."""
    return b1.mu - (b1.f - b2.f) / (b1.n - b2.n)


def cosine_series(segments, length, count):
    """Cosine coefficients of a piecewise constant profile; entry 0 is the mean."""
    g = PI * np.arange(1, count + 1) / length
    c = np.zeros(count + 1)
    for left, right, value in segments:
        c[0] += value * (right - left) / length
        c[1:] += 2 * value * (np.sin(g * right) - np.sin(g * left)) / (g * length)
    return c


def kohn_sham(background, T, lattice=None, k_cut=5.0):
    """Self-consistent layers on [0, L], mirror planes at both ends."""
    L = background[-1][1]
    M = int(k_cut * L / PI)
    top, points, many = 2 * M, 3 * M, 20000
    g = PI * np.arange(top + 1) / L
    x = (np.arange(points) + 0.5) * L / points
    cosine = np.cos(np.outer(x, g))
    even = cosine[:, :M] * np.sqrt(2 / L)
    even[:, 0] /= np.sqrt(2)
    odd = np.sin(np.outer(x, g[1:M + 1])) * np.sqrt(2 / L)
    me, mo = np.arange(M), np.arange(1, M + 1)
    e_minus, e_plus = abs(me[:, None] - me), me[:, None] + me
    o_minus, o_plus = abs(mo[:, None] - mo), mo[:, None] + mo
    scale = np.ones(M)
    scale[0] = 1 / np.sqrt(2)
    scale = np.outer(scale, scale)
    nb_long = cosine_series(background, L, many)
    nb = nb_long[:top + 1]
    extra = np.zeros(top + 1)
    if lattice is not None:
        extra = cosine_series(lattice, L, top)
        extra[0] *= 2
    electrons = nb[0] * L
    n = nb * np.exp(-g ** 2)             # smoothed background as first guess
    g1 = g[1:]
    precondition = g1 ** 2 / (g1 ** 2 + 1.0)
    old_n, old_f, converged = [], [], False
    for _ in range(150):
        # below the floor the xc potential is held constant (vacuum only)
        n_grid = np.maximum(cosine @ n, 1e-8)
        exc, vxc = xc(n_grid)
        C = 2 / points * (cosine.T @ vxc) + extra
        C[1:] += 4 * PI * (n - nb)[1:] / g1 ** 2
        He = 0.5 * (C[e_minus] + C[e_plus]) * scale + np.diag(g[:M] ** 2 / 2)
        Ho = 0.5 * (C[o_minus] - C[o_plus]) + np.diag(g[1:M + 1] ** 2 / 2)
        ee, ce = eigh(He)
        eo, co = eigh(Ho)
        levels = np.concatenate([ee, eo])

        def filling(mu, e):              # electrons per area in one subband, halved
            return 0.5 * T / PI * np.logaddexp(0, (mu - e) / T)

        mu = brentq(lambda m: filling(m, levels).sum() - electrons,
                    levels.min() - 1, levels.min() + 5, xtol=1e-14)
        out = (even @ ce) ** 2 @ filling(mu, ee) + (odd @ co) ** 2 @ filling(mu, eo)
        n_out = 2 / points * (cosine.T @ out)
        F = precondition * (n_out - n)[1:]
        error = abs(cosine[:, 1:] @ (4 * PI * F / g1 ** 2)).max()
        if error < 1e-6:
            converged = True
            break
        step = 0.8 * F
        if old_n:
            dn = np.array([n[1:] - h for h in old_n]).T
            df = np.array([F - h for h in old_f]).T
            gamma = np.linalg.lstsq(df / g1[:, None], F / g1, rcond=1e-10)[0]
            step = step - (dn + 0.8 * df) @ gamma
        old_n, old_f = (old_n + [n[1:].copy()])[-8:], (old_f + [F])[-8:]
        n = n.copy()
        n[1:] += step
    assert converged, "self-consistency not reached"
    charge = -nb_long[1:]
    charge[:top] += n[1:]
    g_long = PI * np.arange(1, many + 1) / L
    v_long = 4 * PI * charge / g_long ** 2
    omega = 0.5 * T ** 2 / PI * spence(1 + np.exp((mu - levels) / T)).sum()
    free = (omega + mu * electrons - 0.5 * L * (C @ n)
            + 0.25 * L * (v_long @ charge) + L / points * (n_grid @ exc))
    return SimpleNamespace(mu=mu, free=free, L=L,
                           v=lambda z: v_long @ np.cos(g_long * z),
                           n=lambda z: n @ np.cos(g * z))


TOL = 1e-4     # hartree: finite layers, finite basis and self-consistency error

# Uniform-gas input: functional against libxc, pressure against its definition
n1, n2 = density_of(2.0), density_of(4.0)
reference = libxc.eval_xc("LDA_X,LDA_C_PW", np.array([n1, n2]))
assert np.allclose(xc(np.array([n1, n2]))[0], reference[0], atol=2e-5)
for n in (n1, n2):
    h = 1e-4 * n
    slope = (bulk(n + h).f / (n + h) - bulk(n - h).f / (n - h)) / (2 * h)
    assert abs(n * n * slope - bulk(n).P) < 1e-6 * n

# Exchange force through a plane of the uniform gas against n^2 d(eps_x)/dn
node, weight = np.polynomial.legendre.leggauss(600)
node, weight = 30 * (node + 1), 30 * weight          # lengths in 1/kF, cut at 60
s, R = node[:, None], node[None, :]
r = np.sqrt(s * s + R * R)
hole = -4.5 * (spherical_jn(1, r) / r) ** 2
kF1 = (3 * PI ** 2 * n1) ** (1 / 3)
plane_force = n1 ** 2 / kF1 ** 2 * (weight @ (2 * PI * R * s * s / r ** 3 * hole) @ weight)
exchange_energy = lambda m: -0.75 * (3 * m / PI) ** (1 / 3)
h = 1e-4 * n1
exchange_pressure = n1 ** 2 * (exchange_energy(n1 + h) - exchange_energy(n1 - h)) / (2 * h)
assert abs(plane_force / exchange_pressure - 1) < 1e-3   # tail beyond the cut

# Joined metals, two density pairs and two electron temperatures
a = 50.0                                                 # half-thickness, bohr
runs = []
for rs1, rs2, T in ((2.0, 4.0, 0.01), (2.0, 3.0, 0.006)):
    b1, b2 = bulk(density_of(rs1), T), bulk(density_of(rs2), T)
    ks = kohn_sham([(0, a, b1.n), (a, 2 * a, b2.n)], T)
    v1, v0, v2 = ks.v(0), ks.v(a), ks.v(ks.L)
    left = b1.n * (v0 - v1) + b2.n * (v2 - v0)
    assert abs(left - (b1.P - b2.P)) < TOL * b1.n
    assert abs((v2 - v1) - (b1.mu - b2.mu)) < TOL
    assert abs((v0 - v1) - plane_potential(b1, b2)) < TOL
    runs.append((b1, b2, ks, v1, v0, v2, left))
b1, b2, ks, v1, v0, v2, left = runs[0]
T = 0.01

# Virtual displacement of the boundary: total free energies of two other systems
shift = 2.0
moved = [kohn_sham([(0, a + d, n1), (a + d, 2 * a, n2)], T).free for d in (shift, -shift)]
work = (moved[0] - moved[1]) / (2 * shift)
assert abs(work - (b1.f - b2.f)) < TOL * (n1 - n2)
assert abs(work - (n1 - n2) * (ks.mu - v0)) < TOL * (n1 - n2)

# Free surface and the low-density limit of the bulk formulas
surface = kohn_sham([(0, a, n1), (a, a + 20, 0.0)], T)
surface_step = surface.v(a) - surface.v(0)
work_function = surface.v(surface.L) - surface.mu
assert abs(surface_step - b1.P / n1) < TOL
assert work_function > 0.05
c1, c2 = bulk(n1), bulk(n2)
dilute = [(rs, bulk(density_of(rs))) for rs in (8.0, 20.0, 100.0)]
assert abs(plane_potential(c1, dilute[-1][1]) - c1.P / n1) < TOL

# Empty gap between the backgrounds
gap = 0.05 / NM
split = kohn_sham([(0, a, n1), (a, a + gap, 0.0), (a + gap, 2 * a + gap, n2)], T)
g1, ga, gb, g2 = (split.v(z) for z in (0, a, a + gap, split.L))
gap_left = n1 * (ga - g1) + n2 * (g2 - gb)
assert abs(gap_left - (b1.P - b2.P)) < TOL * n1
assert abs((ga - g1) - plane_potential(b1, b2)) > 10 * TOL

# Lattice potentials that bring each metal to zero pressure
D1, D2 = -b1.P / n1, -b2.P / n2
lat = kohn_sham([(0, a, n1), (a, 2 * a, n2)], T, lattice=[(0, a, D1), (a, 2 * a, D2)])
l1, l0, l2 = lat.v(0), lat.v(a), lat.v(lat.L)
lat_left = n1 * (l0 - l1) + n2 * (l2 - l0) + lat.n(a) * (D2 - D1)
assert abs(lat_left - (b1.P - b2.P)) < TOL * n1
assert abs((l2 - l1) - (b1.mu + D1 - b2.mu - D2)) < TOL
assert abs((l0 - l1) - plane_potential(b1, b2)) > 10 * TOL

room = 300 / KELVIN
w1, w2 = bulk(n1, room), bulk(n2, room)
cold_plane = plane_potential(c1, c2)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print("BULK, T = 0 (metal 1: rs = 2 bohr, metal 2: rs = 4 bohr)")
for name, c in (("1", c1), ("2", c2)):
    show("n" + name, c.n / NM ** 3, "nm^-3", 2)
    show("energy per electron " + name, c.f / c.n * EV, "eV")
    show("mu" + name, c.mu * EV, "eV")
    show("P" + name, c.P * GPA, "GPa", 3)
    show(f"P{name}/n{name}", c.P / c.n * EV, "eV")
print("SUM RULE, T = 0, from bulk data")
show("v2-v1", (c1.mu - c2.mu) * EV, "eV")
show("v0-v1", cold_plane * EV, "eV")
show("v0-v1", cold_plane, "hartree", 5)
show("v2-v0", (c1.mu - c2.mu - cold_plane) * EV, "eV")
show("areal dipole (v2-v1)/4pi", (c1.mu - c2.mu) / (4 * PI) / NM, "e/nm", 5)
print("KOHN-SHAM LAYERS")
show("electron temperature", T * KELVIN, "K", 0)
show("half-thickness of each layer", a * NM, "nm", 3)
show("v2-v1 Kohn-Sham", (v2 - v1) * EV, "eV")
show("v2-v1 bulk data", (b1.mu - b2.mu) * EV, "eV")
show("v0-v1 Kohn-Sham", (v0 - v1) * EV, "eV")
show("v0-v1 bulk data", plane_potential(b1, b2) * EV, "eV")
show("left side of sum rule", left * GPA, "GPa", 3)
show("P1-P2", (b1.P - b2.P) * GPA, "GPa", 3)
show("displacement work per volume", work * GPA, "GPa", 3)
show("f1-f2", (b1.f - b2.f) * GPA, "GPa", 3)
show("exchange plane force / pressure", plane_force / exchange_pressure, "(ratio)", 5)
print("SURFACE OF METAL 1")
show("v0-v1 Kohn-Sham", surface_step * EV, "eV")
show("P1/n1 same temperature", b1.P / n1 * EV, "eV")
show("work function", work_function * EV, "eV", 3)
show("vacuum step v(vac)-v1", (surface.v(surface.L) - surface.v(0)) * EV, "eV", 3)
for rs, d in dilute:
    print(f"rs2={rs:.0f}: v0-v1 {plane_potential(c1, d) * EV:.4f} eV,"
          f" v2-v1 {(c1.mu - d.mu) * EV:.4f} eV")
print("NEGLECTED EFFECTS")
show("lattice potential D1", D1 * EV, "eV", 3)
show("lattice potential D2", D2 * EV, "eV", 3)
show("n(0) with lattice", lat.n(a) / NM ** 3, "nm^-3", 2)
show("v0-v1 with lattice", (l0 - l1) * EV, "eV", 3)
show("v2-v1 with lattice", (l2 - l1) * EV, "eV", 3)
show("gap width", gap * NM, "nm", 3)
show("v(0)-v1 with gap", (ga - g1) * EV, "eV", 3)
show("v(d)-v1 with gap", (gb - g1) * EV, "eV", 3)
show("left side of sum rule with gap", gap_left * GPA, "GPa", 3)
show("300 K change of v0-v1, kinetic part only", (plane_potential(w1, w2) - cold_plane) * EV * 1e3, "meV")
show("300 K change of v2-v1, kinetic part only", (w1.mu - w2.mu - c1.mu + c2.mu) * EV * 1e3, "meV")
print("all assertions hold")
```

Running it gives:

```
BULK, T = 0 (metal 1: rs = 2 bohr, metal 2: rs = 4 bohr)
n1: 201.38 nm^-3
energy per electron 1: 0.0652 eV
mu1: 2.8153 eV
P1: 88.731 GPa
P1/n1: 2.7501 eV
n2: 25.17 nm^-3
energy per electron 2: -2.1048 eV
mu2: -2.0444 eV
P2: 0.243 GPa
P2/n2: 0.0603 eV
SUM RULE, T = 0, from bulk data
v2-v1: 4.8597 eV
v0-v1: 2.4401 eV
v0-v1: 0.08967 hartree
v2-v0: 2.4196 eV
areal dipole (v2-v1)/4pi: 0.26857 e/nm
KOHN-SHAM LAYERS
electron temperature: 3158 K
half-thickness of each layer: 2.646 nm
v2-v1 Kohn-Sham: 4.8745 eV
v2-v1 bulk data: 4.8745 eV
v0-v1 Kohn-Sham: 2.4436 eV
v0-v1 bulk data: 2.4436 eV
left side of sum rule: 88.645 GPa
P1-P2: 88.646 GPa
displacement work per volume: 10.356 GPa
f1-f2: 10.356 GPa
exchange plane force / pressure: 0.99979 (ratio)
SURFACE OF METAL 1
v0-v1 Kohn-Sham: 2.7598 eV
P1/n1 same temperature: 2.7598 eV
work function: 3.837 eV
vacuum step v(vac)-v1: 6.648 eV
rs2=8: v0-v1 2.7225 eV, v2-v1 4.8124 eV
rs2=20: v0-v1 2.7492 eV, v2-v1 3.9109 eV
rs2=100: v0-v1 2.7501 eV, v2-v1 3.0882 eV
NEGLECTED EFFECTS
lattice potential D1: -2.760 eV
lattice potential D2: -0.099 eV
n(0) with lattice: 107.74 nm^-3
v0-v1 with lattice: 1.197 eV
v2-v1 with lattice: 2.213 eV
gap width: 0.050 nm
v(0)-v1 with gap: 2.751 eV
v(d)-v1 with gap: 4.901 eV
left side of sum rule with gap: 88.646 GPa
300 K change of v0-v1, kinetic part only: 0.0313 meV
300 K change of v2-v1, kinetic part only: 0.1316 meV
all assertions hold
```
